**Onset of ringing in an injection-locked spin-torque oscillator**

The program tests the drive f_c above which a locked nonlinear oscillator returns to its locked phase with oscillation. Here Γ_p is the power relaxation rate, ν the ratio of the frequency slope to the net-damping slope in power, s = √(1+ν²), and δ the detuning. For |δ| < sΓ_p/2 a threshold exists only if |ν| > 1/√3. The program asserts that the general eigenvalue formula agrees with finite-difference Jacobians, and that f_c and the locking edge agree with direct searches over drive; the largest relative error of f_c is 3.2e-07. It also asserts that sampled cases inside the detuning window have at most one stable state, that sampled cases with |ν| < 1/√3 there do not ring, and that ringing does occur in a case outside the window. For the example, with ν = 4.44 and Γ_p/2π = 50 MHz, the threshold is a rotating field of 0.141 mT at zero detuning. At twice that drive the phase rings at 51.2 MHz with a 2.89 ns envelope, and the thermal rms phase at 300 K is about 0.2 rad. Adding to the damping or frequency law a quadratic term with the same coefficient as the linear one shifts the threshold by about 20 % in this example.

## Verification by program

```python
"""Onset of oscillatory relaxation in an injection-locked spin-torque oscillator.

Model: dc/dt = -i w(p) c - G(p) c + F exp(-i w_e t), with p = |c|^2.
G = damping - gain; damping = Gam_G (1 + Q p), gain = zeta Gam_G (1 - p),
w = w0 + N p.  Free power p0, relaxation rate Gam_p = p0 G', nu = N / G',
s = sqrt(1 + nu^2), drive f = F / sqrt(p0), detuning delta = w_e - w(p0).

Result under test, for |delta| < s Gam_p / 2 and |nu| > 1/sqrt(3):
the stable locked state is approached with oscillation exactly when f > f_c,
  x_c = (|nu| + d) / (2|nu| - s),  d = sign(nu) delta / Gam_p,
  f_c = Gam_p sqrt(x_c [(x_c - 1)^2 + x_c^2 (s - |nu|)^2]).
For |nu| <= 1/sqrt(3) there is no oscillatory approach in that window.

Scaled variables: z = c / sqrt(p0), time in 1/Gam_p, x = |z|^2,
and nu, d, f denote nonlinearity, detuning/Gam_p and drive/Gam_p.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

rng = np.random.default_rng(12)
TWO_PI = 2 * np.pi


def scaled_flow(nu, d, f):
    return lambda z: (1j * d - (1 + 1j * nu) * (abs(z)**2 - 1)) * z + f


def jacobian(flow, z):
    """Central-difference Jacobian in the real and imaginary parts."""
    h = 1e-5 * (1 + abs(z))
    dx = (flow(z + h) - flow(z - h)) / (2 * h)
    dy = (flow(z + 1j * h) - flow(z - 1j * h)) / (2 * h)
    return np.array([[dx.real, dy.real], [dx.imag, dy.imag]])


def discriminant(J):
    """Negative when the two eigenvalues are a complex pair."""
    return ((J[0, 0] - J[1, 1]) / 2)**2 + J[0, 1] * J[1, 0]


def refine(y, nu, d, f):
    """Newton refinement of y = x - 1, free of cancellation at small y."""
    def balance(v):
        return (1 + v) * (v**2 + (d - nu * v)**2) - f**2

    for _ in range(6):
        slope = (y**2 + (d - nu * y)**2
                 + 2 * (1 + y) * (y - nu * (d - nu * y)))
        if slope == 0:
            break
        trial = y - balance(y) / slope
        if abs(balance(trial)) >= abs(balance(y)):
            break
        y = trial
    return y


def stable_states(nu, d, f):
    """All fixed points of the scaled flow that are linearly stable."""
    s2 = 1 + nu**2
    roots = np.roots([s2, -2 * (s2 + nu * d), s2 + 2 * nu * d + d**2, -f**2])
    flow, found = scaled_flow(nu, d, f), []
    for r in roots:
        if np.imag(r) != 0 or np.real(r) <= 0:
            continue
        y = refine(float(np.real(r)) - 1, nu, d, f)
        z = f / (y * (1 + 1j * nu) - 1j * d)
        assert abs(flow(z)) < 1e-6 * (1 + f)
        J = jacobian(flow, z)
        if np.trace(J) < 0 and np.linalg.det(J) > 0:
            found.append(z)
    return found


def threshold_formula(nu, d):
    n, e, s = abs(nu), d * np.sign(nu), np.hypot(1, nu)
    x = (n + e) / (2 * n - s)
    return x, np.sqrt(x * ((x - 1)**2 + (x * (s - n))**2))


def edge_formula(nu, d):
    s2 = 1 + nu**2
    m = s2 + nu * d
    x = (2 * m + np.sqrt(4 * m**2 - 3 * s2 * (1 + (d + nu)**2))) / (3 * s2)
    return np.sqrt(x * ((x - 1)**2 + (d - nu * (x - 1))**2))


def search_edge_and_threshold(nu, d):
    """Locking edge and onset of complex eigenvalues, by search over drive."""
    lo, hi = 1e-4, 1e3
    assert stable_states(nu, d, hi)
    for _ in range(50):
        mid = np.sqrt(lo * hi)
        if stable_states(nu, d, mid):
            hi = mid
        else:
            lo = mid
    edge = hi

    def disc(f):
        z = stable_states(nu, d, f)[0]
        return discriminant(jacobian(scaled_flow(nu, d, f), z))

    start = edge * (1 + 1e-6)
    grid = np.geomspace(start, 1e3, 400)
    ringing = np.array([disc(f) < 0 for f in grid])
    assert not ringing[0] and ringing[-1]
    assert np.count_nonzero(ringing[1:] != ringing[:-1]) == 1
    k = int(np.argmax(ringing))
    return edge, brentq(disc, grid[k - 1], grid[k], xtol=1e-12)


# General eigenvalues, for nonlinear damping and frequency laws
for _ in range(40):
    g0, g1, g2, w1, w2, B = rng.normal(size=6)
    p = rng.uniform(0.2, 2)
    A = g0 + g1 * p + g2 * p**2
    F = np.sqrt(p) * abs(A + 1j * B)
    c = np.sqrt(p) * (A + 1j * B) / abs(A + 1j * B)

    def general_flow(y):
        q = abs(y)**2
        net = g0 + g1 * q + g2 * q**2
        detune = B - w1 * (q - p) - w2 * (q**2 - p**2)
        return (-net + 1j * detune) * y + F

    assert abs(general_flow(c)) < 1e-10
    g, n = p * (g1 + 2 * g2 * p), p * (w1 + 2 * w2 * p)
    J = jacobian(general_flow, c)
    assert abs(np.trace(J) + 2 * (g + A)) < 1e-6 * (1 + abs(g + A))
    radicand = g**2 + 2 * n * B - B**2
    assert abs(discriminant(J) - radicand) < 1e-6 * (1 + g**2 + n**2 + B**2)

# Threshold and locking edge against direct search
worst = 0.0
for nu, d in [(0.7, 0), (0.7, 0.5), (0.7, -0.5), (2, 0.8), (-2, 0.8),
              (5, -2), (20, 0), (20, 3)]:
    edge, f_search = search_edge_and_threshold(nu, d)
    x_c, f_c = threshold_formula(nu, d)
    worst = max(worst, abs(f_search / f_c - 1))
    if d == 0:
        short = np.hypot(1, nu) * (x_c - 1) * np.sqrt(x_c)
        assert abs(f_search / short - 1) < 1e-5
    else:
        assert abs(edge / edge_formula(nu, d) - 1) < 1e-5
assert worst < 1e-5

# At most one stable state inside the detuning window
for _ in range(1500):
    nu = rng.uniform(-6, 6)
    d = rng.uniform(-0.499, 0.499) * np.hypot(1, nu)
    assert len(stable_states(nu, d, 10**rng.uniform(-2, 2))) <= 1

# No ringing for |nu| below 1/sqrt(3) inside the window
checked = 0
for nu in (0.0, 0.3, 0.5, 0.57):
    for frac in (-0.49, -0.2, 0.0, 0.2, 0.49):
        d = frac * np.hypot(1, nu)
        for f in np.geomspace(0.01, 300, 60):
            for z in stable_states(nu, d, f):
                J = jacobian(scaled_flow(nu, d, f), z)
                assert discriminant(J) > -1e-7 * (1 + abs(z)**4)
                checked += 1
assert checked > 500

# Outside the window ringing does occur at small nu: the limit is needed
nu, d, x = 0.3, 1.5, 0.8
f = np.sqrt(x * ((x - 1)**2 + (d - nu * (x - 1))**2))
outside = stable_states(nu, d, f)
assert any(discriminant(jacobian(scaled_flow(nu, d, f), z)) < -0.01
           for z in outside)

# Large-nu limit: (s f_c)^2 tends to d^2 + 1/4, error falling as 1/nu
limit_error = [abs((1 + v**2) * threshold_formula(v, 1.0)[1]**2 / 1.25 - 1)
               for v in (20.0, 80.0)]
assert limit_error[1] < 0.04 and 3 < limit_error[0] / limit_error[1] < 6

# Worked example: rates in rad/ns
f0_GHz, alpha, N_GHz, Q, zeta = 10.0, 0.01, 2.0, 3.0, 1.5
radius_nm, thick_nm, Ms, T = 50.0, 5.0, 8.0e5, 300.0
Gam_G, N = alpha * TWO_PI * f0_GHz, TWO_PI * N_GHz
p0 = brentq(lambda p: 1 + Q * p - zeta * (1 - p), 0, 1)
assert abs(p0 - (zeta - 1) / (zeta + Q)) < 1e-10
slope = Gam_G * (Q + zeta)
Gam_p, nu = p0 * slope, N / slope
assert abs(Gam_p / ((zeta - 1) * Gam_G) - 1) < 1e-9
s = np.hypot(1, nu)
w_gen = TWO_PI * f0_GHz + N * p0
gamma = const.physical_constants['electron gyromag. ratio'][0]


def oscillator_threshold(delta=0.0, Q2=0.0, N2=0.0, macrospin=False):
    """Threshold F in rad/ns by search in the unscaled oscillator model."""
    def net(p):
        return Gam_G * (1 + Q * p + Q2 * p**2 - zeta * (1 - p))

    def shift(p):
        return N * p + N2 * p**2

    p_free = brentq(net, 0, 0.9)
    w_e = shift(p_free) + delta

    def flow_at(F):
        def flow(c):
            p = abs(c)**2
            drive = F
            if macrospin:
                root = np.sqrt(1 - p)
                drive = F * (root - (np.conj(c) - c) * c / (2 * root))
            return (-net(p) + 1j * (w_e - shift(p))) * c + drive
        return flow

    def locked(F, c):
        flow = flow_at(F)
        for _ in range(30):
            r = flow(c)
            step = np.linalg.solve(jacobian(flow, c), [r.real, r.imag])
            c = c - (step[0] + 1j * step[1])
            if np.hypot(*step) < 1e-13:
                break
        assert abs(flow(c)) < 1e-9
        J = jacobian(flow, c)
        assert np.trace(J) < 0 and np.linalg.det(J) > 0
        return c, discriminant(J)

    f_start = 3 * threshold_formula(nu, delta / Gam_p)[1]
    F = f_start * Gam_p * np.sqrt(p0)
    c = stable_states(nu, delta / Gam_p, f_start)[0] * np.sqrt(p_free)
    c, disc = locked(F, c)
    assert disc < 0
    while disc < 0:
        F_above, F = F, 0.985 * F
        c, disc = locked(F, c)
    return brentq(lambda y: locked(y, c)[1], F, F_above, xtol=1e-13)


x_c, f_c = threshold_formula(nu, 0.0)
F_c = f_c * Gam_p * np.sqrt(p0)
F_found = oscillator_threshold()
assert abs(F_found / F_c - 1) < 1e-5

# Drive conversion F = gamma B / 2, from the precession equation
B_static, B_rot, t_end = 0.3, 1e-4, 1.0
g_ns = gamma * 1e-9


def precession(t, m):
    a = g_ns * B_static * t
    field = [B_rot * np.cos(a), B_rot * np.sin(a), B_static]
    return -g_ns * np.cross(m, field)


m = solve_ivp(precession, (0, t_end), [0, 0, 1.0], rtol=1e-10,
              atol=1e-12).y[:, -1]
amplitude = np.hypot(m[0], m[1]) / 2
assert abs(amplitude / (g_ns * B_rot / 2 * t_end) - 1) < 1e-3


def field_mT(F):
    return 2 * F / g_ns * 1e3


# Phase-only limit: slow eigenvalue at weak drive
f_weak = 1e-3 * f_c
z = stable_states(nu, 0.0, f_weak)[0]
slow = max(np.linalg.eigvals(jacobian(scaled_flow(nu, 0, f_weak), z)).real)
assert abs(slow / (-s * f_weak) - 1) < 0.01


# Time-domain return after a small phase kick; the deviation from the
# locked state is integrated, so that its late, small values stay accurate
def phase_crossings(f):
    zs = stable_states(nu, 0.0, f)[0]
    flow = scaled_flow(nu, 0.0, f)

    def deviation_flow(t, y):
        v = flow(zs + y[0] + 1j * y[1])
        return [v.real, v.imag]

    w0 = zs * (np.exp(1e-4j) - 1)
    t = np.linspace(0, 14, 14001)
    y = solve_ivp(deviation_flow, (0, 14), [w0.real, w0.imag], t_eval=t,
                  method='DOP853', rtol=1e-9, atol=1e-14).y
    dev = np.angle(1 + (y[0] + 1j * y[1]) / zs)
    k = np.nonzero(dev[1:] * dev[:-1] < 0)[0]
    return zs, t[k] - dev[k] * (t[k + 1] - t[k]) / (dev[k + 1] - dev[k])


_, cross_below = phase_crossings(0.9 * f_c)
z_op, cross_above = phase_crossings(2 * f_c)
x_op = abs(z_op)**2
ring = np.sqrt(nu**2 * (x_op - 1) * (3 * x_op - 1) - x_op**2)
decay = 2 * x_op - 1
assert len(cross_below) <= 1 and len(cross_above) >= 3
ring_seen = np.pi / np.mean(np.diff(cross_above))
assert abs(ring_seen / ring - 1) < 2e-3
J_op = jacobian(scaled_flow(nu, 0.0, 2 * f_c), z_op)
assert abs(-np.trace(J_op) / 2 / decay - 1) < 1e-6

# Thermal fluctuations about the locked state at twice threshold
volume = np.pi * radius_nm**2 * thick_nm * 1e-27
p_T = const.k * T * gamma / (2 * w_gen * 1e9 * Ms * volume)
noise = Gam_G * (1 + Q * p0 * x_op) * p_T / (p0 * Gam_p)


def linear_phase_variance(q):
    C = solve_continuous_lyapunov(J_op, -q * np.eye(2))
    tangent = np.array([-z_op.imag, z_op.real]) / abs(z_op)
    return tangent @ C @ tangent / abs(z_op)**2


def simulated_phase_variance(q, walkers=2000, dt=0.01, steps=4000):
    z = np.full(walkers, z_op, dtype=complex)
    flow, samples = scaled_flow(nu, 0.0, 2 * f_c), []
    for k in range(steps):
        pair = rng.normal(size=(2, walkers))
        kick = np.sqrt(q * dt) * (pair[0] + 1j * pair[1])
        v = flow(z)
        z = z + dt / 2 * (v + flow(z + dt * v + kick)) + kick
        if k > 1000 and k % 25 == 0:
            samples.append(np.mean(np.angle(z / z_op)**2))
    return np.mean(samples)


# Weak noise, so that the linear covariance must hold; 5% covers the
# finite time step and the sampling error
low = noise / 10
assert abs(simulated_phase_variance(low) / linear_phase_variance(low) - 1) < 0.05
rms_linear = np.sqrt(linear_phase_variance(noise))
rms_sim = np.sqrt(simulated_phase_variance(noise))

print("Scaled thresholds at zero detuning")
for v in (0.6, 1.0, 2.0, 5.0, 20.0):
    xv, fv = threshold_formula(v, 0.0)
    print(f" nu={v:4.1f}: x_c={xv:.4f}, f_c/Gam_p={fv:.4f}, "
          f"s*f_c/Gam_p={np.hypot(1, v) * fv:.4f}")
print(f"Largest relative error of f_c against search: {worst:.1e}")
print(f"Error of large-nu limit of (s f_c)^2, delta=Gam_p: nu=20 "
      f"{100 * limit_error[0]:.1f} %, nu=80 {100 * limit_error[1]:.1f} %")
print("Example inputs")
print(f" w0/2pi = {f0_GHz:.1f} GHz, alpha = {alpha}, N/2pi = {N_GHz:.1f} GHz")
print(f" Q = {Q}, zeta = {zeta}, temperature = {T:.0f} K")
print(f" radius = {radius_nm:.0f} nm, thickness = {thick_nm:.0f} nm, "
      f"Ms = {Ms / 1e3:.0f} kA/m")
print("Example results")
print(f" Gam_G/2pi = {1e3 * Gam_G / TWO_PI:.1f} MHz")
print(f" free power p0 = {p0:.4f}")
print(f" generation frequency = {w_gen / TWO_PI:.3f} GHz")
print(f" Gam_p/2pi = {1e3 * Gam_p / TWO_PI:.2f} MHz")
print(f" nu = {nu:.4f}, s = {s:.4f}")
print(f" detuning window = +/- {1e3 * s * Gam_p / 2 / TWO_PI:.1f} MHz")
print(f" x_c = {x_c:.5f}, locked power at threshold = {x_c * p0:.4f}")
print(f" f_c/Gam_p = {f_c:.5f}, f_c/2pi = {1e3 * f_c * Gam_p / TWO_PI:.3f} MHz")
print(f" large-nu estimate Gam_p/(2s)/2pi = "
      f"{1e3 * Gam_p / (2 * s) / TWO_PI:.3f} MHz")
print(f" s*f_c/2pi = {1e3 * s * f_c * Gam_p / TWO_PI:.2f} MHz")
print(f" F_c = {1e3 * F_c:.3f} rad/us, by search {1e3 * F_found:.3f} rad/us")
print(f" threshold rotating field = {field_mT(F_c):.4f} mT")
print(f" threshold linear-field amplitude = {2 * field_mT(F_c):.4f} mT")
print("Detuned thresholds (rotating field)")
for MHz in (-40.0, 0.0, 40.0):
    delta = TWO_PI * MHz * 1e-3
    xd, fd = threshold_formula(nu, delta / Gam_p)
    Fd = fd * Gam_p * np.sqrt(p0)
    assert abs(oscillator_threshold(delta) / Fd - 1) < 1e-5
    edge = 0.0 if MHz == 0 else edge_formula(nu, delta / Gam_p)
    print(f" {MHz:+5.0f} MHz: x_c={xd:.4f}, locking edge "
          f"{field_mT(edge * Gam_p * np.sqrt(p0)):.4f} mT, "
          f"ringing above {field_mT(Fd):.4f} mT")
print("Twice threshold, zero detuning")
print(f" x = {x_op:.5f}, phase-only rate s*f/2pi = "
      f"{1e3 * 2 * s * f_c * Gam_p / TWO_PI:.2f} MHz")
print(f" ringing frequency = {1e3 * ring * Gam_p / TWO_PI:.2f} MHz, "
      f"from trajectory {1e3 * ring_seen * Gam_p / TWO_PI:.2f} MHz")
print(f" envelope decay time = {1 / (decay * Gam_p):.3f} ns")
print(f" phase zero crossings in {14 / Gam_p:.1f} ns: {len(cross_above)}; "
      f"at 0.9 of threshold: {len(cross_below)}")
print("Neglected effects: change of threshold F")
for label, options in [("quadratic damping, coefficient Q", dict(Q2=Q)),
                       ("quadratic frequency, coefficient N", dict(N2=N)),
                       ("macrospin drive coupling", dict(macrospin=True))]:
    change = 100 * (oscillator_threshold(**options) / F_c - 1)
    print(f" {label}: {change:+.1f} %")
print(f" counter-rotating ripple f_c/(2 w_gen) = "
      f"{f_c * Gam_p / (2 * w_gen):.1e}")
print(f" thermal power p_T = {p_T:.2e}, p_T/p0 = {p_T / p0:.2e}")
print(f" rms phase at twice threshold: linear {rms_linear:.3f} rad, "
      f"simulated {rms_sim:.3f} rad")
print("no test failed")
```

It prints:

```
Scaled thresholds at zero detuning
 nu= 0.6: x_c=17.7464, f_c/Gam_p=82.2711, s*f_c/Gam_p=95.9437
 nu= 1.0: x_c=1.7071, f_c/Gam_p=1.3066, s*f_c/Gam_p=1.8478
 nu= 2.0: x_c=1.1338, f_c/Gam_p=0.3187, s*f_c/Gam_p=0.7125
 nu= 5.0: x_c=1.0202, f_c/Gam_p=0.1041, s*f_c/Gam_p=0.5306
 nu=20.0: x_c=1.0013, f_c/Gam_p=0.0251, s*f_c/Gam_p=0.5019
Largest relative error of f_c against search: 3.2e-07
Error of large-nu limit of (s f_c)^2, delta=Gam_p: nu=20 12.1 %, nu=80 2.8 %
Example inputs
 w0/2pi = 10.0 GHz, alpha = 0.01, N/2pi = 2.0 GHz
 Q = 3.0, zeta = 1.5, temperature = 300 K
 radius = 50 nm, thickness = 5 nm, Ms = 800 kA/m
Example results
 Gam_G/2pi = 100.0 MHz
 free power p0 = 0.1111
 generation frequency = 10.222 GHz
 Gam_p/2pi = 50.00 MHz
 nu = 4.4444, s = 4.5556
 detuning window = +/- 113.9 MHz
 x_c = 1.02564, locked power at threshold = 0.1140
 f_c/Gam_p = 0.11830, f_c/2pi = 5.915 MHz
 large-nu estimate Gam_p/(2s)/2pi = 5.488 MHz
 s*f_c/2pi = 26.95 MHz
 F_c = 12.388 rad/us, by search 12.388 rad/us
 threshold rotating field = 0.1407 mT
 threshold linear-field amplitude = 0.2814 mT
Detuned thresholds (rotating field)
   -40 MHz: x_c=0.8410, locking edge 0.1901 mT, ringing above 0.2011 mT
    +0 MHz: x_c=1.0256, locking edge 0.0000 mT, ringing above 0.1407 mT
   +40 MHz: x_c=1.2103, locking edge 0.2260 mT, ringing above 0.3266 mT
Twice threshold, zero detuning
 x = 1.05067, phase-only rate s*f/2pi = 53.89 MHz
 ringing frequency = 51.23 MHz, from trajectory 51.23 MHz
 envelope decay time = 2.890 ns
 phase zero crossings in 44.6 ns: 4; at 0.9 of threshold: 0
Neglected effects: change of threshold F
 quadratic damping, coefficient Q: +20.0 %
 quadratic frequency, coefficient N: -19.8 %
 macrospin drive coupling: +5.3 %
 counter-rotating ripple f_c/(2 w_gen) = 2.9e-04
 thermal power p_T = 1.81e-04, p_T/p0 = 1.63e-03
 rms phase at twice threshold: linear 0.203 rad, simulated 0.205 rad
no test failed
```
